\section*{Kick-out gold diffusion in a thin silicon wafer: the U-shaped profile, part 2}

We seek the anneal time that gives a chosen gold concentration at the midplane of a dislocation-free silicon wafer, $0<x<d$, with gold on both faces. Gold enters lattice sites by kick-out, $\mathrm{Au}_i\rightleftharpoons\mathrm{Au}_s+I$. Relative to equilibrium, the concentrations are $u$ (immobile Au$_s$), $v$ (self-interstitials $I$) and $c$ (Au$_i$). Subscripts $t,x$ denote derivatives. The balances are
\begin{align}
u_t &= r, \label{bu}\\
\alpha v_t &= D^* v_{xx}+r, \label{bv}\\
\beta c_t &= \beta D_i c_{xx}-r , \label{bc}
\end{align}
with $\alpha=C_I^{\rm eq}/C_s^{\rm eq}$, $\beta=C_i^{\rm eq}/C_s^{\rm eq}$, $D^*=\alpha D_I$, $r=K(c-uv)$ and $K=4\pi aD_IC_I^{\rm eq}$ for capture radius $a$. Fast reaction gives mass action, $uv=c$. With $c=1$,
\begin{equation}
\left(1+\frac{\alpha}{u^2}\right)u_t=-D^*\left(\frac1u\right)_{xx}. \label{storage}
\end{equation}
Dropping the storage term $\alpha/u^2$ gives the reduced equation. Ideal faces, $1/u=0$, then give
\begin{equation}
u=Ue^{s^2},\quad \mathrm{erf}(s)=|1-2x/d|,\quad
U^2=2\lambda D^*t,\quad \lambda=2\pi/d^2 . \label{recall}
\end{equation}
Real faces have $u=v=1$. The real-face model starts from the uniform level $u_0\simeq\sqrt\alpha$, where uptake stops if self-interstitials cannot leave. Comparison with ideal solutions bounds its midplane value:
\begin{equation}
p\le u_{\rm mid}\le\sqrt{U^2+u_0^2},\qquad
p=U\,\mathrm{erf}\!\left(\sqrt{\ln(1/p)}\right). \label{bracket}
\end{equation}
The upper bound is $q=\sqrt{u_0^2+U^2}$. The lower comes from a thicker ideal wafer, of thickness $d'$, whose profile reaches $u=1$ at the real faces at the time of interest; there $s_p=\sqrt{\ln(1/p)}$, $d/d'=\mathrm{erf}(s_p)$ and $p=Ud/d'$. Hence
\begin{equation}
u_{\rm mid}\simeq\frac2d\sqrt{\pi D^*t}\qquad(u_0\ll U\ll1). \label{regime}
\end{equation}
The example, near 1273 K, has $d=300\ \mu$m, $C_s^{\rm eq}=10^{16}$, $C_I^{\rm eq}=10^{12}$ and $C_i^{\rm eq}=4\times10^{14}$ cm$^{-3}$, $D_I=4\times10^{-6}$ and $D_i=10^{-5}$ cm$^2$/s. Thus $\alpha=10^{-4}$, $D^*=4\times10^{-10}$ cm$^2$/s, $u_0=0.010$, and $U=0.142$ after one hour.

\subsection{Testing the limit}

A numerical solution with $u=1$ on the faces and a very low start, $u=10^{-4}$, tests this limit. When the ideal value is $U=0.01$, 0.03 and 0.10, the computed midplane lies below it by 0.07, 0.28 and 1.21 per cent. The deficit shrinks with $U$, as the bounds require. At $U=0.01$ the computed shape, divided by its midplane value, differs from $e^{s^2}$ by at most 0.41 per cent at depths greater than one fifth of the half-thickness.

For the example at one hour, starting from $u_0=0.010$, the computed midplane value is 0.139. The bounds are 0.135 and $\sqrt{0.142^2+0.010^2}=0.142$. The computed value is 1.8 per cent below the ideal one at this time, and 4.6 per cent below it at four hours. This is the net effect of finite solubility at the faces, which lowers the value, and the non-zero starting level, which raises it slightly.

\subsection{How much gold the wafer holds}

The mean of the ideal profile follows from $y=|1-2x/d|=\mathrm{erf}(s)$ and $dy=(2/\sqrt\pi)e^{-s^2}ds$:
\begin{equation}
\int_0^1 Ue^{s^2}dy=\frac{2U}{\sqrt\pi}\int ds .
\end{equation}
The exponentials cancel and the integral diverges as $s\to\infty$ at the faces. The ideal formula therefore gives a midplane value but no total content. Solubility removes the divergence, and the comparison solutions bound the mean.

In the thicker wafer the integral stops at $s_p$. The change of thickness contributes a factor $d'/d$, and $p\,d'/d=U$, so the lower bound is $2Us_p/\sqrt\pi$. For the upper bound, follow $qe^{s^2}$ until it reaches one, at $s_q=\sqrt{\ln(1/q)}$, and use one in the remaining fraction $\mathrm{erfc}(s_q)$:
\begin{equation}
\frac{2Us_p}{\sqrt\pi}\le\bar u\le
\frac{2qs_q}{\sqrt\pi}+\mathrm{erfc}(s_q).
\end{equation}
At one hour these limits are 0.226 and 0.272. The reduced equation with real faces gives $\bar u=0.236$, a mean concentration of $2.4\times10^{15}$ cm$^{-3}$.

\subsection{Finite supply of interstitial gold}

So far $c=1$. To relax this, add the scaled balances for self-interstitials and interstitial gold. The reaction rate cancels:
\begin{equation}
\alpha v_t+\beta c_t=D^*v_{xx}+\beta D_ic_{xx}.
\end{equation}
When both storage terms on the left are small, $D^*v+\beta D_ic$ is linear in $x$. Symmetry makes it constant, and $v=c=1$ at the faces fixes its value:
\begin{equation}
1-c=\varepsilon(v-1),\qquad
\varepsilon=\frac{D^*}{\beta D_i}
=\frac{D_IC_I^{\rm eq}}{D_iC_i^{\rm eq}} . \label{supply}
\end{equation}
The inflow of gold equals the outflow of self-interstitials, and $\varepsilon$ compares the two transport capacities. Inserting $c$ in $uv=c$ gives $v(u+\varepsilon)=1+\varepsilon$, hence
\begin{equation}
W\equiv\frac1v=\frac{u+\varepsilon}{1+\varepsilon}.
\end{equation}
Since $u_t=(1+\varepsilon)W_t$, the equation $u_t=-D^*v_{xx}$ becomes
\begin{equation}
W_t=-\frac{D^*}{1+\varepsilon}\left(\frac1W\right)_{xx},
\qquad W=1\ \text{at the faces}.
\end{equation}
The earlier theory applies to $W$ with a slightly smaller coefficient. For gold itself the square root requires $U\gg\varepsilon$, in addition to Eq.~(\ref{regime}). As $\varepsilon\to0$, $W$ returns to $u$.

In the example $\varepsilon=(4\times10^6)/(4\times10^9)=10^{-3}$. This lowers the one-hour midplane value from 0.1393 to 0.1384, or by 0.6 per cent.

\subsection{Three species without assumed equilibrium}

The next test solves the three original balances with a finite reaction rate. A capture radius of 5 \AA{} gives $K=2.5$ s$^{-1}$. The initial state has no gold and $v=1$. The midplane results are:

\begin{center}
\begin{tabular}{cccc}
time (h) & ideal $U$ & real faces & three species\\
0.25 & 0.0709 & 0.0707 & 0.0677\\
0.50 & 0.1003 & 0.0993 & 0.0967\\
1.00 & 0.1418 & 0.1393 & 0.1371\\
2.00 & 0.2005 & 0.1948 & 0.1928\\
4.00 & 0.2836 & 0.2706 & 0.2690
\end{tabular}
\end{center}

Relative to the ideal law, the three-species value is low by 4.5 per cent at a quarter of an hour, 3.3 per cent at one hour and 5.1 per cent at four hours. The late loss is mostly finite solubility, which the real-face column contains. The early loss is mostly absent from that column, so it comes from what the column omits: storage, gold supply and the start-up itself. Between 0.25 and 1 h the growth exponent is 0.509.

At one hour $v=7.25$ at the midplane. Equation~(\ref{supply}) predicts a gold-interstitial depletion of $10^{-3}\times6.25=0.6$ per cent, as computed; the ratio of its two sides is 0.998. The departure from mass action should be about $u_t/K\simeq u/(2tK)=0.137/(7200\times2.5)=7.6\times10^{-6}$, again as found. The storage weight $\alpha/u^2$ is 0.005. After the supply correction a difference of 0.9 per cent remains, between 0.1384 and 0.1371. Nearly all of it is storage: keeping the storage term of Eq.~(\ref{storage}) in the real-face model lowers 0.1393 to 0.1381, by 0.9 per cent. This exceeds the present weight because the loss accumulates from early times, when $\alpha/u^2$ was large.

At one hour and a depth of 15 $\mu$m the ideal profile gives 0.55, against 0.42 from the three-species model. At 75 $\mu$m the values are 0.178 and 0.170. The formula is a poor guide near a face even when it serves well in the interior.

\subsection{A vacancy path}

Gold can also take a lattice site by filling a vacancy, $\mathrm{Au}_i+V\rightleftharpoons\mathrm{Au}_s$. With $c=1$, mass action makes the scaled vacancy concentration equal to $u$. Without vacancy storage, the inflow of vacancies adds $\rho D^*u_{xx}$ to the gold balance, with $\rho=D_VC_V^{\rm eq}/(D_IC_I^{\rm eq})$:
\begin{equation}
u_t=D^*\left[\left(\frac1{u^2}+\rho\right)u_x\right]_x .
\end{equation}
The vacancy term is small where $\rho u^2\ll1$. For equal capacities, $\rho=1$, its weight at the one-hour midplane is about 0.02. In the real-face model it raises the midplane value from 0.139 to 0.143, or by 3 per cent.

\subsection{Dislocations and the meaning of the exponent}

Dislocations absorb self-interstitials inside the wafer. Let their density be $N$ and their capture radius $a$. Steady flow to a line through a cylinder of outer radius $b=1/\sqrt{\pi N}$ removes $2\pi D_I(C_I-C_I^{\rm eq})/\ln(b/a)$ per unit length and time. Multiplication by $N$ gives a loss $D_Ik^2(C_I-C_I^{\rm eq})$, where
\begin{equation}
k^2=\frac{2\pi N}{\ln(b/a)},\qquad
u_t=-D^*v_{xx}+D^*k^2(v-1). \label{sink}
\end{equation}
If these sinks dominate, the interior is uniform and $u_t=D^*k^2(1-u)/u$. Because $u/(1-u)=-1+1/(1-u)$, integration from $u=0$ gives
\begin{equation}
-u-\ln(1-u)=D^*k^2t . \label{sinklaw}
\end{equation}
For small $u$ the left side is $u^2/2$, so $u\simeq\sqrt{2D^*k^2t}$. This is again a square root of time. It is Eq.~(\ref{recall}) with $\lambda$ replaced by $k^2$, but it does not depend on thickness. A measured exponent of one half therefore does not show that a wafer is free of dislocations. Nor does a U shape alone, because faces held at $u=1$ stay above the interior in a dislocated wafer too. The thickness dependence separates the two limits as long as the gold supply keeps $c\simeq1$: at fixed temperature and time the midplane value varies as $1/d$ when the faces dominate and is independent of $d$ when the bulk sinks do. The supply condition is $u_td^2/(8\beta D_i)\ll1$, and it fails in thick or heavily dislocated wafers. With three species and $10^5$ dislocations per cm$^2$, the one-hour midplane value is 0.358, 0.337 and 0.274 for $d=300$, 600 and 1200 $\mu$m; at $10^7$ cm$^{-2}$ and a shorter time, 300 s, the inflow of interstitial gold limits the uptake, and the midplane values for the same thicknesses are 0.52, 0.13 and 0.0006.

The faces dominate when $k^2\ll\lambda$. In the example $\lambda=6981$ cm$^{-2}$. A density of $10^3$ cm$^{-2}$, with a capture radius of 5 \AA, gives $k^2=491$ cm$^{-2}$ and raises the one-hour midplane value by about 2 per cent, from 0.139 to 0.143. At this density $b$ is about 180 $\mu$m, more than the half-thickness, so the smeared sink gives only a rough average over the wafer area. At $10^5$ cm$^{-2}$, $k^2=5.99\times10^4$ cm$^{-2}$ and the real-face model, with unlimited gold supply and no self-interstitial storage, gives 0.364. Equation~(\ref{sinklaw}) gives 0.360. The smeared $k^2$ is itself approximate: a single cylindrical cell with no flux at $b$ gives a mean of 0.372, about 3 per cent higher, so the third digit of these values is not significant. The ratio of gold at 75 $\mu$m to gold at the midplane falls from 1.24 without dislocations to 1.06.

\subsection{The model beside a real wafer, and the schedule}

The parameters are rough values for gold in silicon near 1000 $^\circ$C. The product $D_IC_I^{\rm eq}$ matters more than its factors: at fixed product and fixed $C_s^{\rm eq}$, a different division leaves $D^*$ unchanged but moves $u_0$. The sizes found here belong to this parameter set. With a rough gap of 0.77 eV and a density-of-states mass of 1.1 electron masses, the intrinsic carrier density is $7.6\times10^{18}$ cm$^{-3}$. The gold solubility is only 0.13 per cent of this, so gold alone does not make the crystal extrinsic; heavy doping would need a separate treatment. The assumption whose failure moves the result most among the cases computed is the absence of bulk sinks: $10^5$ dislocations per cm$^2$ raise the one-hour midplane value by a factor of 2.6. A face treatment that injects self-interstitials would break the condition $v=1$ and is not covered.

For a target $u$ inside the valid interval, the schedule is
\begin{equation}
t=\frac{d^2u^2}{4\pi D^*}.
\end{equation}
A target of 0.20 in the example gives
\begin{equation}
t=\frac{(0.03)^2(0.20)^2}{4\pi(4\times10^{-10})}\simeq7.2\times10^3\ \mathrm{s},
\end{equation}
or two hours. At that time the three-species value is about 4 per cent below the ideal one. Since concentration varies nearly as $\sqrt t$, about 8 per cent more time makes up the difference. The formula is enough to choose this midplane schedule if the material constants are known, bulk sinks are negligible and the gold supply is ample, $\varepsilon\ll u$. The product $D_iC_i^{\rm eq}$ is only a rough value here: lowering $C_i^{\rm eq}$ so that $\varepsilon=5\times10^{-3}$ raises the extra time from 8 to 12 per cent, and $\varepsilon=10^{-2}$ raises it to 17 per cent. A target near solubility, a required near-face profile or a dislocated wafer calls for the fuller equations. The remaining computed values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
closed form, worst relative residual: 0.0e+00
lambda d^2 by shooting: 6.28319; 2 pi: 6.28319
limit test U = 0.01: midplane deficit 0.07 %
limit test U = 0.03: midplane deficit 0.28 %
limit test U = 0.10: midplane deficit 1.21 %
limit test U = 0.01: worst shape error 0.41 %
temperature: 1273 K
wafer thickness d: 300 um
Au_s solubility: 1.0e+16 cm^-3
I equilibrium concentration: 1.0e+12 cm^-3
Au_i solubility: 4.0e+14 cm^-3
D_I: 4.0e-06 cm2/s; D_i of gold: 1.0e-05 cm2/s
effective D*: 4.00e-10 cm2/s
capture radius: 5.0 angstrom
kick-out rate constant: 2.51 1/s
start-up level u0: 0.0100
time when U = u0: 17.9 s
midplane u: time, ideal U, lower bound, real faces, 3 species
  0.25 h: 0.0709 0.0694 0.0707 0.0677
  0.50 h: 0.1003 0.0972 0.0993 0.0967
  1.00 h: 0.1418 0.1353 0.1393 0.1371
  2.00 h: 0.2005 0.1871 0.1948 0.1928
  4.00 h: 0.2836 0.2556 0.2706 0.2690
midplane gold at 1 h, ideal: 1.418e+15 cm^-3
midplane gold at 1 h, 3 species: 1.371e+15 cm^-3
growth exponent 0.25 to 1 h, 3 species: 0.509
profile u at 1 h: depth, ideal, 3 species
   15 um: 0.5485 0.4213
   30 um: 0.3223 0.2842
   75 um: 0.1780 0.1695
  150 um: 0.1418 0.1371
mean u at 1 h, real faces: 0.2359
  its bounds: 0.2263 to 0.2723
midplane I supersaturation v at 1 h: 7.25
I storage weight at midplane, 1 h: 0.0053
supply parameter epsilon: 1.0e-03
midplane Au_i depletion at 1 h: 0.62 %
supply relation, left/right at 1 h: 0.9977
mass-action error at 1 h: 7.6e-06
midplane u at 1 h with supply mapping: 0.1384
midplane u at 1 h with equal vacancy path: 0.1435
lambda = 2 pi/d^2: 6981 cm^-2
dislocations 1e+03 cm^-2: k^2 = 491 cm^-2, u_mid(1 h) = 0.1426
dislocations 1e+05 cm^-2: k^2 = 59940 cm^-2, u_mid(1 h) = 0.3641
sink-only law at 1e5 cm^-2, 1 h: u = 0.3600
u(75 um)/u(150 um), 1 h, no dislocations: 1.235
u(75 um)/u(150 um), 1 h, 1e5 cm^-2: 1.056
gap: 0.77 eV; density-of-states mass: 1.1 m_e
intrinsic carriers: 7.6e+18 cm^-3
gold solubility / intrinsic carriers: 1.3e-03
\end{verbatim}
